# Exponential convergence of uniform k-grids for a nondegenerate parabolic band

## 1. One dimension

Replace the integral of $g(k)=e^{-ak^2}$, $a>0$, by a sum over points of spacing $\Delta$. Let the grid be displaced by $s$:

$$H(s)=\Delta\sum_{n}g(s+n\Delta).$$

Moving $s$ by $\Delta$ relabels the terms, so $H$ has period $\Delta$. It is smooth and therefore equals its Fourier series $H(s)=\sum_j c_je^{iR_js}$, with $R_j=2\pi j/\Delta$ and

$$c_j=\frac1\Delta\int_0^\Delta H(s)e^{-iR_js}ds=\sum_n\int_0^\Delta g(s+n\Delta)e^{-iR_js}ds .$$

Put $k=s+n\Delta$. Since $e^{iR_jn\Delta}=1$, the pieces join into one integral over the whole line:

$$c_j=\int_{-\infty}^{\infty}g(k)e^{-ikR_j}dk\equiv\hat g(R_j).$$

This is Poisson's formula. For the Gaussian, complete the square:

$$-ak^2-ikR=-a\left(k+\frac{iR}{2a}\right)^2-\frac{R^2}{4a}.$$

The integrand has no singularities and decays at both ends, so the path may be shifted back to the real axis. Hence $\hat g(R)=\sqrt{\pi/a}\,e^{-R^2/4a}$, and at $s=0$

$$H(0)=\sqrt{\frac{\pi}{a}}\left[1+2\sum_{j\ge1}e^{-\pi^2j^2/(a\Delta^2)}\right].$$

The 1 is the integral and the rest is the grid error. Its leading term is $2e^{-\pi^2/(a\Delta^2)}$, exponential in the inverse spacing squared. Even the coarse choice $a\Delta^2=1$ gives a relative error of about $10^{-4}$.

## 2. The band in three dimensions

I keep $\hbar$ and use nm, eV and K. The band is isotropic, $E=\hbar^2k^2/2m$, with Boltzmann occupation

$$f=z\,e^{-ak^2},\qquad a=\frac{\hbar^2}{2mk_BT},\qquad \lambda=\sqrt{4\pi a},$$

where $z$ is the fugacity and $\lambda$ the thermal wavelength. The parabola is extended to all $\mathbf k$, which requires negligible occupation at the zone boundary.

The grid is $\mathbf k=\mathbf s+\mathbf q$, where the $\mathbf q$ form a lattice of cell volume $w$. Its dual lattice consists of the vectors $\mathbf R$ for which $\mathbf q\cdot\mathbf R$ is a multiple of $2\pi$ for every $\mathbf q$. For an $N\times N\times N$ grid in a primitive reciprocal cell, these are the crystal's lattice vectors multiplied by $N$, that is, the periods of a supercell.

The earlier argument carries over. The function $w\sum_{\mathbf q}g(\mathbf s+\mathbf q)$ is periodic in $\mathbf s$, and integrating it over one cell joins the pieces into an integral over all space:

$$w\sum_{\mathbf q}g(\mathbf s+\mathbf q)=\sum_{\mathbf R}e^{i\mathbf s\cdot\mathbf R}\hat g(\mathbf R),\qquad \hat g(\mathbf R)=\int g\,e^{-i\mathbf k\cdot\mathbf R}d^3k .$$

The Gaussian factorizes into three one-dimensional ones, so

$$G(\mathbf R)\equiv\int e^{-ak^2-i\mathbf k\cdot\mathbf R}d^3k=\left(\frac{\pi}{a}\right)^{3/2}e^{-R^2/4a},\qquad \frac1{4a}=\frac{\pi}{\lambda^2}.$$

The $\mathbf R=0$ term gives the density with two spins. Since $\pi/a=4\pi^2/\lambda^2$,

$$n=\frac{2z}{(2\pi)^3}\left(\frac{\pi}{a}\right)^{3/2}=\frac{2z}{\lambda^3}.$$

Dividing the full sum by this term gives

$$\boxed{\frac{n_{\rm grid}}{n}=1+\sum_{\mathbf R\ne0}e^{i\mathbf s\cdot\mathbf R}e^{-\pi R^2/\lambda^2}}$$

Divided by $(2\pi)^3$, the Fourier transform of the occupation is the one-electron density matrix, for one spin, between points separated by $\mathbf R$. The grid error thus measures the thermal coherence between an electron and its supercell images. It becomes negligible when the images lie well beyond $\lambda$.

## 3. The rate and its bounds

Let $L$ be the shortest nonzero $|\mathbf R|$, and $M$ the number of vectors of that length. Along such a vector $\mathbf q\cdot\mathbf R=2\pi\times$ integer, so the grid lies on planes a distance $\Delta=2\pi/L$ apart. This is the widest plane spacing; on a simple cubic grid it is the point spacing. Define

$$x=\frac{\pi L^2}{\lambda^2}=\frac{4\pi^3}{\Delta^2}\,\frac{mk_BT}{2\pi\hbar^2}=\frac{2\pi^2mk_BT}{\hbar^2\Delta^2}.$$

Write $|\mathbf R|=rL$ with $r\ge1$. For $x\ge x_0>0$,

$$e^{-xr^2}=e^{-(x-x_0)r^2}e^{-x_0r^2}\le e^{-(x-x_0)}e^{-x_0r^2}.$$

Summing over $\mathbf R\neq0$ gives

$$\left|\frac{n_{\rm grid}}n-1\right|\le C e^{-x},\qquad C=e^{x_0}\sum_{\mathbf R\ne0}e^{-x_0r^2}.$$

The constant does not depend on $\Delta$, which proves exponential convergence for any shift. On a grid containing $\Gamma$ ($\mathbf s=0$) all terms are positive, so the error is also at least $Me^{-x}$ and the rate cannot be improved. For an fcc crystal $M=12$, and $x_0=6$ gives $C=12.015$: the first shell carries nearly everything.

## 4. Conductivity and mobility

In the relaxation-time approximation,

$$\sigma_{xx}=2e^2\int\frac{d^3k}{(2\pi)^3}\,\tau v_x^2\left(-\frac{\partial f}{\partial E}\right),\quad v_x=\frac{\hbar k_x}{m},\quad -\frac{\partial f}{\partial E}=\frac f{k_BT}.$$

Take $\tau$ constant. The integrand is then proportional to $k_x^2e^{-ak^2}$. Each factor $k_x$ is produced by $i\partial/\partial R_x$ acting on $e^{-i\mathbf k\cdot\mathbf R}$, so its transform is $-\partial^2G/\partial R_x^2$. With $\partial G/\partial R_x=-(R_x/2a)G$,

$$-\frac{\partial^2G}{\partial R_x^2}=\left(\frac1{2a}-\frac{R_x^2}{4a^2}\right)G=\frac1{2a}\left(1-\frac{2\pi R_x^2}{\lambda^2}\right)G .$$

At $\mathbf R=0$ this gives $\langle k_x^2\rangle=1/2a=mk_BT/\hbar^2$, hence the Drude value $\sigma=ne^2\tau/m$. On the grid,

$$\frac{\sigma_{\rm grid}}{\sigma}=1+\sum_{\mathbf R\ne0}e^{i\mathbf s\cdot\mathbf R}\left(1-\frac{2\pi R_x^2}{\lambda^2}\right)e^{-\pi R^2/\lambda^2}.$$

The bracket is at most $1+2xr^2$ in size. Applying the inequality of section 3 also to $r^2e^{-xr^2}$ bounds the error by a constant times $(1+x)e^{-x}$.

On a $\Gamma$-centred grid of cubic symmetry, the first shell has $\sum R_x^2=ML^2/3$. The leading conductivity error is therefore $M(1-2x/3)e^{-x}$. The mobility is $\mu=\sigma/(en)$. Subtracting the density error $Me^{-x}$ leaves, to leading order,

$$\frac{\mu_{\rm grid}}\mu-1\simeq-\frac{2M}{3}\,x\,e^{-x}.$$

The extra factor $x$ makes the mobility harder to converge than the density.

The density and conductivity formulas were tested against direct grid sums divided by numerical integrals, for simple cubic and fcc lattices, three shifts and $L/\lambda=0.8$, 1.3 and 1.9. The largest difference was $1.1\times10^{-15}$.

## 5. The spacing required

Solving the definition of $x$ for $\Delta$ gives

$$\boxed{\Delta=\frac{\pi}{\hbar}\sqrt{\frac{2mk_BT}{x_\varepsilon}}}$$

where $x_\varepsilon$ is the value of $x$ that brings the relative error to $\varepsilon$. For the density, $Me^{-x}=\varepsilon$ gives $x_\varepsilon=\ln(M/\varepsilon)$. For the mobility, $xe^{-x}=3\varepsilon/2M$, or

$$(-x)e^{-x}=-\frac{3\varepsilon}{2M}\quad\Rightarrow\quad x_\varepsilon=-W_{-1}\!\left(-\frac{3\varepsilon}{2M}\right).$$

The branch $W_{-1}$ of Lambert's function selects the root with $x>1$. The root also follows by iterating $x=\ln(2M/3\varepsilon)+\ln x$. The spacing scales as $\sqrt{mT}$ and depends on the tolerance only through $x_\varepsilon$. A light mass or a low temperature makes the occupied region small and requires a finer grid.

## 6. Electrons in gallium arsenide

Take model inputs close to those of the $\Gamma$ valley, set for this example and not quoted as measurements: $m=0.067\,m_e$, lattice constant $a_0=0.565$ nm, $T=300$ K and doping $10^{14}$ cm$^{-3}$. With $k_BT=0.02585$ eV, $a=22.00$ nm$^2$ and $\lambda=\sqrt{4\pi\times22.00}=16.63$ nm.

Ask for a mobility error of $\varepsilon=10^{-3}$ on the $\Gamma$-centred grid of an fcc crystal, called the fcc grid below although its $\mathbf k$ points form a bcc lattice. Then $2M/3\varepsilon=8000$ and $x_\varepsilon=11.42$, so

$$L=\lambda\sqrt{\frac{x_\varepsilon}{\pi}}=16.63\sqrt{\frac{11.42}{3.142}}=31.7\ \text{nm},\qquad \Delta=\frac{2\pi}{L}=0.198\ \text{nm}^{-1},$$

or 0.0105 bohr$^{-1}$. The shortest lattice vector of the crystal is $a_0/\sqrt2=0.3995$ nm. Since $31.70/0.3995=79.3$, we need $N=80$, for which $x=11.61$.

Direct sums in the Boltzmann limit give mobility errors of $-8.4\times10^{-4}$ at $N=80$ and $-1.10\times10^{-3}$ at $N=79$, on either side of the tolerance. The density error at $N=80$ is $1.1\times10^{-4}$. For a simple cubic grid, $M=6$ and $\Delta=0.205$ nm$^{-1}$.

Of the 512,000 grid points, few matter. With $t=ak^2$, the share of the conductivity above energy $uk_BT$ is $\int_u^\infty t^{3/2}e^{-t}dt/\Gamma(5/2)$. Setting it to $10^{-4}$ gives a window of 0.333 eV, which contains 169 points. At the nearest zone face the parabola has reached 52.7 eV; the real band is not parabolic there, but the model occupation is negligible.

## 7. What a half-step shift does

Shift the fcc grid by half a step along each of its three primitive directions. For $\mathbf R=\sum n_i\mathbf A_i$ the phase is $(-1)^{n_1+n_2+n_3}$, where

$$\mathbf A_1=\tfrac{L}{\sqrt2}(0,1,1),\quad \mathbf A_2=\tfrac{L}{\sqrt2}(1,0,1),\quad \mathbf A_3=\tfrac{L}{\sqrt2}(1,1,0).$$

The six vectors $\pm\mathbf A_i$ have phase $-1$, and the six differences $\pm(\mathbf A_i-\mathbf A_j)$ have phase $+1$. Both sets have $\sum R_x^2=2L^2$, so the first shell cancels in $n$ and $\sigma_{xx}$. At $N=80$ their errors are $-5\times10^{-10}$ and $7\times10^{-9}$.

The off-diagonal element does not cancel. The transform of $k_xk_ye^{-ak^2}$ is $-\partial_{R_x}\partial_{R_y}G=-(R_xR_y/4a^2)G$. Relative to the converged $\sigma_{xx}$, each vector contributes $-2\pi R_xR_y/\lambda^2$ times its phase and exponential. The pair $\pm\mathbf A_3$ has $R_xR_y=L^2/2$ and phase $-1$; the pair $\pm(\mathbf A_1-\mathbf A_2)$ has $R_xR_y=-L^2/2$ and phase $+1$. Their signed sum is $-2L^2$, hence

$$\frac{\sigma_{xy}}{\sigma_{xx}}\simeq\frac{4\pi L^2}{\lambda^2}e^{-x}=4xe^{-x},$$

which is $4.2\times10^{-4}$ here. The true value is zero. For constant $\tau$, this shift suits a calculation that needs only the diagonal elements. For the lifetimes of section 9, which are not smooth, it does not restore exponential convergence: the diagonal error on the shifted $N=80$ grid is still about 0.2% for acoustic phonons and 9% for polar-optical ones.

## 8. How nondegenerate is nondegenerate enough?

For $z<1$ the Fermi function expands as $f=\sum_{l\ge1}(-1)^{l+1}z^le^{-lak^2}$. The $l$th term is a Gaussian with $a\to la$, so its integral carries $l^{-3/2}$ and its grid error falls only as $e^{-x/l}$. The ratio of the second term's first-shell density error to that of the first is

$$\frac{-z^2\,2^{-3/2}e^{-x/2}}{z\,e^{-x}}=-z\,2^{-3/2}e^{x/2}.$$

The Gaussian error law therefore needs $z\ll e^{-x/2}$, not merely $z\ll1$. At $10^{14}$ cm$^{-3}$, $z=2.3\times10^{-4}$ and the predicted relative change of the density error is $-0.027$, as direct summation confirms. The estimate reaches 1 in size at $3.7\times10^{15}$ cm$^{-3}$, less than one hundredth of the band's effective density of states, $2/\lambda^3=4.35\times10^{17}$ cm$^{-3}$.

For the mobility, $-\partial f/\partial E$ multiplies the $l$th term by $l$, which cancels the $1/l$ in its $\langle k_x^2\rangle=1/2la$. With the converged density and conductivity replaced by their leading terms in $z$, subtracting the density error as in section 4 leaves the first-shell contribution

$$(-1)^l\,\frac{2M}{3}\,z^{l-1}\,l^{-5/2}\,x\,e^{-x/l},$$

whose sign alternates with $l$. At $10^{16}$ cm$^{-3}$, where $z\simeq0.023$, the first two contributions are about $-8\times10^{-4}$ and $+11\times10^{-4}$ and largely cancel. On the same $N=80$ grid the direct sums give a mobility error of $2.4\times10^{-4}$ at this doping and $6.2\times10^{-3}$ at $10^{17}$ cm$^{-3}$.

The ultimate rate follows from the poles of $f=z/(e^{ak^2}+z)$. The angular integration gives

$$\hat f(R)=\frac{4\pi}{R}\int_0^\infty k\sin(kR)f\,dk=\frac{2\pi}{R}\,{\rm Im}\int_{-\infty}^{\infty}k\,e^{ikR}f\,dk .$$

The poles satisfy $ak_p^2=\ln z+i\pi(2p+1)$. There the denominator has derivative $2ak_pe^{ak_p^2}=-2ak_pz$, so $f$ has residue $-1/(2ak_p)$, and the factor $k$ cancels $k_p$. In the upper half-plane the poles come in pairs $\pm q_p+i\kappa_p$. Closing the path there gives

$$\hat f(R)=-\frac{4\pi^2}{aR}\sum_{p\ge0}e^{-\kappa_pR}\cos(q_pR).$$

At fixed $z$ the error finally falls as $e^{-\kappa_0L}=e^{-2\pi\kappa_0/\Delta}$, apart from oscillation and powers of $\Delta$. This is exponential in $1/\Delta$, not in $1/\Delta^2$.

## 9. When the lifetime is not smooth

The proof used a smooth integrand. For acoustic-phonon scattering with a rate proportional to the density of states, $\tau\propto1/|\mathbf k|$. On a cubic $\Gamma$-centred grid $k_x^2$ may be replaced by $k^2/3$, so the conductivity sums $|\mathbf k|e^{-ak^2}$, which has a cusp at the origin.

The cusp fixes the transform at large $R$. The transform of $1/|\mathbf k|$ is $4\pi/R^2$, and $\nabla_k^2|\mathbf k|=2/|\mathbf k|$. A Laplacian in $\mathbf k$ becomes multiplication by $-R^2$, so the transform $F$ of $|\mathbf k|$ obeys, for $R\neq0$,

$$-R^2F=\frac{8\pi}{R^2}\quad\Rightarrow\quad F=-\frac{8\pi}{R^4}.$$

The converged integral is $4\pi\int_0^\infty k^3e^{-ak^2}dk=2\pi/a^2$. Dividing, and using $a^2=\lambda^4/16\pi^2$,

$$\frac{\mu_{\rm grid}}{\mu}-1\to-\frac{\lambda^4}{4\pi^2}\sum_{\mathbf R\ne0}\frac1{R^4}\propto\Delta^4 .$$

For fcc, $\sum(L/R)^4=25.34$. At $N=320$ the formula gives $-1.84\times10^{-4}$ and the direct sum $-1.85\times10^{-4}$. At $N=80$ the error is $-5.8\%$, far above the $10^{-3}$ for which that grid was sized.

Polar-optical phonons add a threshold. Their squared coupling varies as $1/|\mathbf k-\mathbf k'|^2$ and the final density of states as $k'$, so the angular integral is

$$\int_{-1}^{1}\frac{k'\,dc}{k^2+k'^2-2kk'c}=\frac1k\ln\frac{(k+k')^2}{|k'^2-k^2|}.$$

Let $u=E/\hbar\omega$ and let $N_{\rm ph}$ be the phonon occupation. Final energies $u\pm1$ turn the logarithm into $2\,{\rm arsinh}\sqrt u$ for absorption and $2\,{\rm arsinh}\sqrt{u-1}$ for emission. The total out-scattering rate is

$$\frac1\tau\propto\frac{N_{\rm ph}\,{\rm arsinh}\sqrt u+(N_{\rm ph}+1)\,\theta(u-1)\,{\rm arsinh}\sqrt{u-1}}{\sqrt u}.$$

It has a square-root kink on the sphere $u=1$. Using this rate as $1/\tau$ neglects scattering back into the state, but it shows the effect of the kink. With $\hbar\omega=0.036$ eV, the mobility errors are $+17.6\%$, $+5.1\%$ and $+0.6\%$ at $N=80$, 160 and 320. The decay is not steady, because the error changes steeply, though continuously, when a shell of grid points crosses the sphere and emission sets in as a square root: it is $+26\%$ at $N=90$ and $-11\%$ at $N=120$. The small value at $N=320$ is not a settled level either: the error is $-1.7\%$ at $N=308$ and $+2.8\%$ at $N=340$. At $N=80$ the nearest shell lies at 0.033 eV, just inside the sphere; lowering $\hbar\omega$ to 0.032 eV puts it outside and changes the error to $-9\%$.

## 10. The model beside the material

The chosen mass, lattice constant and phonon energy are typical of GaAs, but $10^{14}$ cm$^{-3}$ is light doping for a device. The assumption that fails most seriously is constant $\tau$: polar-optical scattering is important in GaAs at room temperature, and in the simple model of section 9 it raises the grid error at $N=80$ from below 0.1% to about 18%, a figure that depends strongly on the phonon energy and the grid. The spacing formula resolves the thermal occupation; a scattering threshold must be resolved separately.

Two other omissions have smaller effects here. A nonparabolicity of 0.6 eV$^{-1}$, with $\tau$ still constant, makes the grid error $-2.0\times10^{-3}$, twice the tolerance, and lowers the converged mobility by about 7%. Satellite L valleys, taken 0.29 eV higher with a combined density-of-states mass of $0.56\,m_e$, hold about $3\times10^{-4}$ of the $\Gamma$ population.

Temperature matters more. In the Boltzmann, constant-$\tau$ model at 77 K, the $N=80$ grid underestimates the mobility by 79%, and $N=157$ is needed to restore the tolerance. The numerical output lists these values with their inputs.

## Table of computed values

```
mass 0.067 m_e, lattice constant 0.565 nm, T 300 K
tolerance 1e-03, doping 1e+14 cm^-3
kT = 0.02585 eV, a = 21.997 nm^2
thermal wavelength = 16.626 nm
band density of states Nc = 4.352e+17 cm^-3
largest direct-minus-Poisson difference = 1.1e-15
slope of ln(error) vs 1/Delta^2: -0.4487 nm^-2
  predicted slope: -0.4487 nm^-2
fcc bound constant C (x0 = 6) = 12.0150
fcc mobility: x = 11.423, Delta = 0.1982 nm^-1
  same Delta = 0.01049 bohr^-1
fcc density: x = 9.393, Delta = 0.2186 nm^-1
simple cubic mobility: x = 10.661, Delta = 0.2052 nm^-1
required supercell length = 31.70 nm
fcc grid N = 80, total points = 512000
actual L = 31.961 nm, x = 11.610
mobility error at N: -8.428e-04, at N-1: -1.097e-03
density error at N: 1.089e-04
half shift: density error -4.94e-10, xx error 7.15e-09
half shift: false sigma_xy/sigma_xx = 4.214e-04
fugacity at example doping = 2.298e-04
Fermi change of density error: -0.0269 (relative)
  predicted change: -0.0270
doping where this change reaches 1: 3.71e+15 cm^-3
Fermi mobility error at 1e+14 cm^-3: -8.315e-04
Fermi mobility error at 1e+16 cm^-3: 2.423e-04
Fermi mobility error at 1e+17 cm^-3: 6.176e-03
nonparabolicity 0.6 eV^-1: grid error -2.015e-03
  nonparabolic/parabolic mobility = 0.9284
LO phonon 0.036 eV, occupation 0.3306
N = 80: acoustic error -5.771e-02, polar error 1.758e-01
N = 160: acoustic error -3.054e-03, polar error 5.132e-02
N = 320: acoustic error -1.853e-04, polar error 5.943e-03
acoustic asymptote at N = 320: -1.836e-04
fcc sum of (L/R)^4 = 25.339
energy window for lost share 1e-04: 0.3328 eV
  points inside window: 169
  share lost on the grid: 7.69e-05
L valleys: offset 0.29 eV, combined mass 0.56 m_e
  L/Gamma population ratio = 3.25e-04
parabolic energy at nearest zone face = 52.7 eV
at 77 K: Delta = 0.1004 nm^-1, N = 157
  error there with N = 80: -7.934e-01
  error there with N = 157: -9.518e-04
```
